# How fast a dopant evens out in a 100 nm melt: a numerical check

```python
"""Result under test: in a static melt of depth L with no dopant flux through
either face, the slowest nonuniformity is cos(pi x/L), and it decays with
time constant tau = L^2/(pi^2 D).
x: depth from the surface (nm); t: time (ns); D: liquid diffusivity (nm^2/ns);
c: dopant concentration (1e20 cm^-3); a_n: amplitude of cos(n pi x/L).
Independent side: a finite-volume matrix built from flux balance alone.
Speeds: 1 m/s = 1 nm/ns. Material values are rough assumptions for B in Si.
Reported liquid diffusivities for B are often several times larger than the D
used here; tau and the other static-melt times shorten in proportion to 1/D.
"""
from functools import lru_cache
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import erf, erfc

L = 100.0
D_SI = 1e-8                          # m^2/s
D = D_SI * 1e18 / 1e9                # nm^2/ns
tau = L**2 / (np.pi**2 * D)
N = 200
h = L / N
x = (np.arange(N) + 0.5) * h


def balance_matrix(face_weights):
    """Outflow matrix of a row of cells; the outer faces are closed."""
    n = len(face_weights) + 1
    matrix = np.zeros((n, n))
    for i, w in enumerate(face_weights):
        matrix[i, i] += w
        matrix[i + 1, i + 1] += w
        matrix[i, i + 1] -= w
        matrix[i + 1, i] -= w
    return matrix


@lru_cache(maxsize=None)
def cell_modes(n):
    return np.linalg.eigh(balance_matrix(np.ones(n - 1)))


def diffuse(c, diffusivity, width, time):
    values, vectors = cell_modes(len(c))
    decay = np.exp(-diffusivity * time / width**2 * values)
    return vectors @ (decay * (vectors.T @ c))


# Decay rates: flux-balance matrix against n^2/tau
rates = cell_modes(N)[0] * D / h**2
assert abs(rates[0]) * tau < 1e-8
for n in (1, 2, 3):
    assert abs(rates[n] * tau / n**2 - 1) < 1e-3
tau_numeric = 1 / rates[1]

# Implanted profile: Gaussian cut at the layer faces, scaled to the dose
dose = 1e15                          # cm^-2
depth, straggle = 20.0, 10.0         # nm
mean = dose / (L * 1e-7) / 1e20


def shape(z):
    return np.exp(-0.5 * ((z - depth) / straggle)**2)


scale = mean * L / quad(shape, 0, L, points=[depth])[0]
amplitudes = [2 / L * scale * quad(
    lambda z: shape(z) * np.cos(n * np.pi * z / L), 0, L,
    points=[depth], limit=200)[0] for n in range(1, 31)]


def series(z, t):
    total = mean + 0 * z
    for n, a in enumerate(amplitudes, 1):
        total = total + a * np.cos(n * np.pi * z / L) * np.exp(-n**2 * t / tau)
    return total


implant = scale * shape(x)
for t in (20.0, 100.0, 300.0):
    evolved = diffuse(implant, D, h, t)
    assert np.max(np.abs(evolved - series(x, t))) < 2e-3 * mean
    assert abs(evolved.mean() / implant.mean() - 1) < 1e-9


# Bound on the rms deviation, for several different profiles
def rms(c):
    return np.std(c)


first_mode = np.cos(np.pi * x / L)
centred = np.exp(-0.5 * ((x - L / 2) / straggle)**2)
noise = np.random.default_rng(1).random(N)
for profile in (first_mode, implant, centred, noise):
    for t in (10.0, 100.0, 200.0):
        ratio = rms(diffuse(profile, D, h, t)) / rms(profile)
        assert ratio <= np.exp(-t / tau) * (1 + 1e-3)
ratio = rms(diffuse(first_mode, D, h, 100.0)) / rms(first_mode)
assert abs(ratio / np.exp(-100.0 / tau) - 1) < 1e-3

# A profile symmetric about mid-depth decays four times faster
early = rms(diffuse(centred, D, h, 80.0))
late = rms(diffuse(centred, D, h, 100.0))
tau_symmetric = 20.0 / np.log(early / late)
assert abs(tau_symmetric / (tau / 4) - 1) < 2e-3

# Time for the surface-to-front difference to reach 10% of the mean
target = 0.10
t_target = tau * np.log(2 * amplitudes[0] / (target * mean))
final = diffuse(implant, D, h, t_target)
assert abs((final[0] - final[-1]) / mean - target) < 1e-3


def freeze(c, width, speed, k, substeps=10):
    """Regrowth towards the surface with partition coefficient k.

    The liquid mesh shrinks with the front; each implicit step balances
    diffusion, mesh motion and the dopant built into the solid.
    The last cell at the surface takes whatever liquid remains.
    """
    n = len(c)
    solid = np.empty(n)
    dt = width / speed / substeps
    inner = np.arange(1, n) / n          # inner faces, as a share of depth
    liquid = n * width
    for cell in range(n - 1, 0, -1):
        built_in = 0.0
        for _ in range(substeps):
            old_w = liquid / n
            liquid -= speed * dt
            w = liquid / n
            # gain of a cell through its right face: up*c[i+1] + own*c[i]
            up = D / w - 0.5 * speed * inner
            own = -D / w - 0.5 * speed * inner
            # front value from the last cell and the rejection gradient
            front = 1 / (1 - 0.5 * w * speed * (1 - k) / D)
            bands = np.zeros((3, n))
            bands[1] = w
            bands[1, :-1] -= dt * own
            bands[1, 1:] += dt * up
            bands[1, -1] += dt * speed * k * front
            bands[0, 1:] = -dt * up
            bands[2, :-1] = dt * own
            c = solve_banded((1, 1), bands, old_w * c)
            built_in += k * front * c[-1] / substeps
        solid[cell] = built_in
    solid[0] = c.mean()
    return solid


def melt_cycle(c, width, hold, v_in, v_out, k):
    """Melt in from the surface, hold at full depth, then freeze."""
    c = c.copy()
    for m in range(1, len(c) + 1):
        c[:m] = diffuse(c[:m], D, width, width / v_in)
    c = diffuse(c, D, width, hold)
    return freeze(c, width, v_out, k)


def first_amplitude(c):
    z = (np.arange(len(c)) + 0.5) / len(c)
    return 2 * np.mean(c * np.cos(np.pi * z))


hold, v_in, v_out, k_boron = 100.0, 10.0, 3.0, 0.8
# Freezing routine against the constant-speed planar-front transient
frozen = freeze(np.ones(N), h, v_out, k_boron)
for j in (4, 10, 20):
    p = v_out * (j + 0.5) * h / D
    k = k_boron
    exact = 0.5 * (1 + erf(np.sqrt(p) / 2) + (2 * k - 1)
                   * np.exp(-k * (1 - k) * p)
                   * erfc((2 * k - 1) * np.sqrt(p) / 2))
    assert abs(frozen[N - 1 - j] - exact) < 0.005

coarse_x = np.arange(N // 2) * 2 * h + h
cycle = {}
for k in (1.0, k_boron):
    cycle[k] = melt_cycle(implant, h, hold, v_in, v_out, k)
    coarse = melt_cycle(scale * shape(coarse_x), 2 * h, hold, v_in, v_out, k)
    assert abs(cycle[k].mean() / implant.mean() - 1) < 1e-8
    assert abs(first_amplitude(coarse) - first_amplitude(cycle[k])) < 0.02
liquid_time = L / v_in + hold + L / v_out
a_hold = first_amplitude(diffuse(implant, D, h, hold))
a_full = first_amplitude(diffuse(implant, D, h, liquid_time))
a_moving = first_amplitude(cycle[1.0])
assert a_full < a_moving < a_hold
extra_time = tau * np.log(a_hold / a_moving)
top = int(round(5.0 / h))

# Hot surface: D falls linearly from 2D at the surface to D at the front
faces = np.arange(1, N) * h
hot_rates = np.linalg.eigvalsh(balance_matrix(D * (2 - faces / L) / h**2))
tau_hot = 1 / hot_rates[1]
assert tau / 2 < tau_hot < tau

# Leakage into the hot solid, as a share of the dose in a uniform melt
D_solid_cm = 3e-11                   # cm^2/s, rough, near melting
D_solid = D_solid_cm * 1e14 / 1e9    # nm^2/ns
reach = np.sqrt(D_solid * hold)
leak = k_boron * 2 * reach / np.sqrt(np.pi) / L
integral = reach * quad(lambda u: erfc(u / 2), 0, 20)[0]
assert abs(k_boron * integral / L / leak - 1) < 1e-6

# Evaporation: one-way flux of a Maxwell gas at the vapour pressure
T_melt, p_torr, density = 1685.0, 0.01, 2500.0   # K, Torr (set high), kg/m^3 (rough)
m_si = 28.0855 * const.atomic_mass
pressure = p_torr * const.torr
flux = pressure / np.sqrt(2 * np.pi * m_si * const.k * T_melt)
speed = np.sqrt(const.k * T_melt / m_si)
one_way = quad(lambda u: u * np.exp(-u*u/2) / np.sqrt(2*np.pi), 0, 20)[0]
assert abs(pressure / (const.k * T_melt) * speed * one_way / flux - 1) < 1e-6
recession = flux * m_si / density * hold         # m/s times ns gives nm
atomic_density = density / m_si * 1e-6           # cm^-3
peak_fraction = scale * 1e20 / atomic_density

print(f"melt depth L = {L:.0f} nm")
print(f"diffusivity D = {D_SI:.0e} m^2/s = {D:.0f} nm^2/ns")
print(f"time constant tau, formula = {tau:.2f} ns")
print(f"time constant tau, flux-balance matrix = {tau_numeric:.2f} ns")
print(f"cruder scale L^2/D = {L**2 / D:.0f} ns")
print(f"second and third modes: {tau/4:.1f} and {tau/9:.1f} ns")
print(f"symmetric profile, measured decay time = {tau_symmetric:.1f} ns")
print(f"fraction of first mode left at 100 ns = {np.exp(-100/tau):.3f}")
print("-- boron implant; concentrations in 1e20 cm^-3 --")
print(f"dose = {dose:.0e} cm^-2")
print(f"centre = {depth:.0f} nm, straggle = {straggle:.0f} nm")
print(f"mean = {mean:.3f}, initial peak = {scale:.3f}")
print("a1, a2, a3 = " + ", ".join(f"{a:.3f}" for a in amplitudes[:3]))
print(f"t = 0 ns: surface {scale*shape(0.0):.3f}, "
      f"front {scale*shape(L):.1e}, rms deviation {rms(implant):.3f}")
for t in (20.0, 50.0, 100.0, 200.0, 300.0):
    print(f"t = {t:.0f} ns: surface {series(0.0, t):.3f}, "
          f"front {series(L, t):.3f}, "
          f"rms deviation {rms(diffuse(implant, D, h, t)):.3f}")
print(f"surface-front difference is {100*target:.0f}% of mean "
      f"at t = {t_target:.0f} ns")
print("-- neglected effects --")
print(f"melt-in {v_in:.0f} m/s, hold {hold:.0f} ns, regrowth {v_out:.0f} m/s")
print(f"total liquid time at the surface = {liquid_time:.1f} ns")
print(f"a1, static melt for the hold only = {a_hold:.3f}")
print(f"a1, moving front, no segregation = {a_moving:.3f}")
print(f"a1, static melt for whole liquid time = {a_full:.3f}")
print(f"front motion acts like extra static time = {extra_time:.1f} ns")
print(f"a1, moving front, k = {k_boron} : {first_amplitude(cycle[k_boron]):.3f}")
print(f"top 5 nm mean, no segregation = {cycle[1.0][:top].mean():.2f}")
print(f"top 5 nm mean, k = {k_boron} : {cycle[k_boron][:top].mean():.2f}")
print(f"tau for D/2 and 2D = {2*tau:.0f} and {tau/2:.0f} ns")
print(f"tau for L = {0.9*L:.0f} and {1.1*L:.0f} nm: "
      f"{0.81*tau:.0f} and {1.21*tau:.0f} ns")
print(f"tau with D doubled at the surface only = {tau_hot:.1f} ns")
print(f"solid diffusivity (rough) = {D_solid_cm:.0e} cm^2/s")
print(f"diffusion length in solid during hold = {reach:.3f} nm")
print(f"share of dose leaked into solid = {leak:.1e}")
print(f"vapour pressure (assumed, deliberately high) = {p_torr} Torr at {T_melt:.0f} K")
print(f"silicon evaporated during hold at that pressure = {recession:.1e} nm")
print(f"peak boron per silicon atom = {100*peak_fraction:.2f} %")
print("every check passed")
```

Running it gives:

```
melt depth L = 100 nm
diffusivity D = 1e-08 m^2/s = 10 nm^2/ns
time constant tau, formula = 101.32 ns
time constant tau, flux-balance matrix = 101.32 ns
cruder scale L^2/D = 1000 ns
second and third modes: 25.3 and 11.3 ns
symmetric profile, measured decay time = 25.3 ns
fraction of first mode left at 100 ns = 0.373
-- boron implant; concentrations in 1e20 cm^-3 --
dose = 1e+15 cm^-2
centre = 20 nm, straggle = 10 nm
mean = 1.000, initial peak = 4.082
a1, a2, a3 = 1.530, 0.475, -0.447
t = 0 ns: surface 0.552, front 5.2e-14, rms deviation 1.395
t = 20 ns: surface 2.357, front 0.006, rms deviation 0.903
t = 50 ns: surface 1.994, front 0.137, rms deviation 0.662
t = 100 ns: surface 1.579, front 0.439, rms deviation 0.403
t = 200 ns: surface 1.213, front 0.788, rms deviation 0.150
t = 300 ns: surface 1.079, front 0.921, rms deviation 0.056
surface-front difference is 10% of mean at t = 347 ns
-- neglected effects --
melt-in 10 m/s, hold 100 ns, regrowth 3 m/s
total liquid time at the surface = 143.3 ns
a1, static melt for the hold only = 0.570
a1, moving front, no segregation = 0.462
a1, static melt for whole liquid time = 0.372
front motion acts like extra static time = 21.3 ns
a1, moving front, k = 0.8 : 0.493
top 5 nm mean, no segregation = 1.40
top 5 nm mean, k = 0.8 : 1.63
tau for D/2 and 2D = 203 and 51 ns
tau for L = 90 and 110 nm: 82 and 123 ns
tau with D doubled at the surface only = 68.9 ns
solid diffusivity (rough) = 3e-11 cm^2/s
diffusion length in solid during hold = 0.017 nm
share of dose leaked into solid = 1.6e-04
vapour pressure (assumed, deliberately high) = 0.01 Torr at 1685 K
silicon evaporated during hold at that pressure = 3.0e-05 nm
peak boron per silicon atom = 0.76 %
every check passed
```
